# X-Ray Intensity Depth in Copper at Vanishing Grazing Incidence: a program that tests the result

```python
# Result under test: at vanishing grazing angle, X-ray intensity in copper
# decays with the 1/e depth  Lambda_0 = wavelength / (4 pi theta_c).
# Symbols: theta = grazing angle, theta_c = critical angle (radians),
# refractive index n = 1 - delta + i beta, theta_c^2 = 2 delta,
# z = depth into the solid (nm), psi = field parallel to the surface.
# The formulas are compared with direct integration of the wave equation
# psi'' + k^2 (n^2 - cos^2 theta) psi = 0 from a remote hard wall (psi = 0).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import erf


def integrate_field(theta, wavelength, segments, points=4001):
    """Segments run from deepest to outermost: (z_low, z_high, delta(z), beta).
    Returns z and intensity relative to the incident wave in vacuum."""
    k = 2 * np.pi / wavelength
    state = np.array([0.0, 1.0], dtype=complex)
    depths, fields = [], []
    for z_low, z_high, delta_of_z, beta in segments:
        def slope(z, y):
            n = 1 - delta_of_z(z) + 1j * beta
            return [y[1], -k**2 * (n**2 - np.cos(theta)**2) * y[0]]
        grid = np.linspace(z_high, z_low, points)
        sol = solve_ivp(slope, (z_high, z_low), state, method="DOP853",
                        t_eval=grid, rtol=1e-10, atol=1e-12)
        assert sol.success
        state = sol.y[:, -1]
        depths.append(sol.t)
        fields.append(sol.y[0])
    q = k * np.sin(theta)
    incident = abs(state[0] + state[1] / (1j * q)) / 2
    z = np.concatenate(depths)[::-1]
    intensity = np.abs(np.concatenate(fields)[::-1] / incident)**2
    return z, intensity


def measured_depth(z, intensity):
    """1/e depth read from the numerical profile, away from the hard wall."""
    keep = z < z[-1] / 2
    return np.interp(1.0, -np.log(intensity[keep] / intensity[0]), z[keep])


def uniform(delta):
    return lambda z: delta


def integral(y, x):
    return float(np.sum((y[1:] + y[:-1]) * np.diff(x)) / 2)


# Inputs; those called rough are typical sizes only
wavelength = 0.154             # nm
theta_c_deg = 0.40             # degree
attenuation_um = 20.0          # rough attenuation length along the ray
density_cu = 8.96              # g/cm3
dispersion = -2.0              # rough correction, electrons per Cu atom
density_oxide = 6.0            # rough, g/cm3, Cu2O
oxide_nm = 2.0                 # rough native oxide thickness
grading_nm = 1.0               # rough surface width (rms)
beam_height_mm = 0.05
small_deg = 0.05
exit_deg = 20.0
mass_cu, mass_o = 63.546, 15.999   # g/mol

theta_c = np.radians(theta_c_deg)
delta = theta_c**2 / 2
beta = wavelength / (4 * np.pi * attenuation_um * 1e3)
k = 2 * np.pi / wavelength
depth_0 = wavelength / (4 * np.pi * theta_c)


def depth_formula(theta):
    root = np.sqrt(theta**2 - theta_c**2 + 2j * beta)
    return wavelength / (4 * np.pi * root.imag)


# Main result without absorption, at a nearly vanishing angle
tiny = np.radians(0.001)
z, profile = integrate_field(tiny, wavelength, [(0, 40, uniform(delta), 0.0)])
depth_numeric = measured_depth(z, profile)
assert abs(depth_numeric / depth_0 - 1) < 1e-4
share_deeper = (integral(profile[z >= depth_0], z[z >= depth_0])
                / integral(profile, z))
assert abs(share_deeper - np.exp(-1)) < 5e-3   # grid cell at the cut

# Weak effect of absorption at vanishing angle
z, profile = integrate_field(tiny, wavelength, [(0, 40, uniform(delta), beta)])
shortening = 1 - measured_depth(z, profile) / depth_numeric
assert abs(shortening - (beta / delta)**2 / 8) < 5e-6

# Surface intensity below the critical angle, without absorption
surface = {}
for angle in (0.01, small_deg, 0.2):
    theta = np.radians(angle)
    z, profile = integrate_field(theta, wavelength,
                                 [(0, 40, uniform(delta), 0.0)])
    surface[angle] = profile[0]
    assert abs(profile[0] / (4 * theta**2 / theta_c**2) - 1) < 1e-3
    below = wavelength / (4 * np.pi * np.sqrt(theta_c**2 - theta**2))
    assert abs(measured_depth(z, profile) / below - 1) < 1e-3

# Depth against angle, with absorption, below, at and above theta_c
angle_rows = []
for angle, wall in ((small_deg, 40), (0.2, 40), (theta_c_deg, 300), (0.8, 4000)):
    theta = np.radians(angle)
    z, profile = integrate_field(theta, wavelength,
                                 [(0, wall, uniform(delta), beta)])
    numeric = measured_depth(z, profile)
    assert abs(numeric / depth_formula(theta) - 1) < 2e-3
    angle_rows.append((angle, depth_formula(theta), numeric))
depth_at_critical = wavelength / (4 * np.pi * np.sqrt(beta))
assert abs(angle_rows[2][2] / depth_at_critical - 1) < 2e-3

# Critical angle from electron density (per nm3), and a second wavelength
radius_e = const.physical_constants["classical electron radius"][0] * 1e9
atoms_cu = density_cu / mass_cu * const.N_A * 1e-21
electrons_cu = atoms_cu * (29 + dispersion)


def delta_from_density(electrons, wave):
    return radius_e * wave**2 * electrons / (2 * np.pi)


theta_c_model = np.degrees(np.sqrt(2 * delta_from_density(electrons_cu, wavelength)))
theta_c_plain = np.degrees(np.sqrt(2 * delta_from_density(29 * atoms_cu, wavelength)))
assert abs(theta_c_model - theta_c_deg) < 0.01
depth_density = 1 / (4 * np.sqrt(np.pi * radius_e * electrons_cu))
second_wave = 0.08
for wave in (wavelength, second_wave):
    d = delta_from_density(electrons_cu, wave)
    z, profile = integrate_field(tiny, wave, [(0, 40, uniform(d), 0.0)])
    depth_wave = measured_depth(z, profile)
    assert abs(depth_wave / depth_density - 1) < 1e-3
lattice = (4 / atoms_cu)**(1 / 3)
plane_spacing = lattice / np.sqrt(3)

# Oxide film on copper, absorption neglected
molecules = density_oxide / (2 * mass_cu + mass_o) * const.N_A * 1e-21
electrons_oxide = molecules * (2 * (29 + dispersion) + 8)
delta_oxide = delta_from_density(electrons_oxide, wavelength)
theta_c_oxide = np.sqrt(2 * delta_oxide)
z, profile = integrate_field(tiny, wavelength, [
    (oxide_nm, 40, uniform(delta), 0.0), (0, oxide_nm, uniform(delta_oxide), 0.0)])
at_copper = np.interp(oxide_nm, z, profile) / profile[0]
kappa_1, kappa_2 = k * theta_c_oxide, k * theta_c
film_formula = (np.cosh(kappa_1 * oxide_nm)
                + kappa_2 / kappa_1 * np.sinh(kappa_1 * oxide_nm))**-2
assert abs(at_copper / film_formula - 1) < 1e-3
in_copper = z >= oxide_nm
copper_share = integral(profile[in_copper], z[in_copper]) / integral(profile, z)

# Graded surface: near-surface field changes, deep decay does not
theta_small = np.radians(small_deg)


def graded(z):
    return delta * (1 + erf(z / (np.sqrt(2) * grading_nm))) / 2


z, profile = integrate_field(theta_small, wavelength, [(-6, 40, graded, 0.0)])
graded_ratio = np.interp(0.0, z, profile) / surface[small_deg]
i_6, i_10 = np.interp([6.0, 10.0], z, profile)
deep_decay = 4.0 / np.log(i_6 / i_10)
sharp_decay = wavelength / (4 * np.pi * np.sqrt(theta_c**2 - theta_small**2))
assert abs(deep_decay / sharp_decay - 1) < 1e-3
assert abs(graded_ratio - 1) > 0.01

footprint = beam_height_mm / np.sin(theta_small)
exit_loss = 1 - np.exp(-depth_0 / (np.sin(np.radians(exit_deg))
                                  * attenuation_um * 1e3))

print(f"Wavelength: {wavelength:.3f} nm")
print(f"Critical angle: {theta_c_deg:.2f} degree = {theta_c:.6f} rad")
print(f"delta from critical angle: {delta:.3e}")
print(f"Wavenumber k: {k:.2f} 1/nm")
print(f"Intensity depth, formula: {depth_0:.3f} nm")
print(f"Intensity depth, wave equation: {depth_numeric:.3f} nm")
print(f"Amplitude depth: {2 * depth_0:.3f} nm")
print(f"Share of intensity deeper than 1/e depth: {100 * share_deeper:.1f} %")
print(f"Rough attenuation length along ray: {attenuation_um:.0f} um")
print(f"beta: {beta:.2e}; beta/delta: {beta / delta:.4f}")
print(f"Shortening by absorption, vanishing angle: {100 * shortening:.4f} %")
for angle, formula, numeric in angle_rows:
    print(f"Depth at {angle:.2f} degree: formula {formula:.2f} nm, "
          f"wave equation {numeric:.2f} nm")
for angle, value in surface.items():
    print(f"Surface/incident intensity at {angle:.2f} degree: {value:.4f}")
print(f"Copper density: {density_cu:.2f} g/cm3; molar mass {mass_cu:.3f} g/mol")
print(f"Classical electron radius: {radius_e:.4e} nm")
print(f"Copper atoms: {atoms_cu:.2f} per nm3")
print(f"Rough dispersion correction: {dispersion:.0f} electrons per atom")
print(f"Effective electron density: {electrons_cu:.0f} per nm3")
print(f"Critical angle from density: {theta_c_model:.3f} degree")
print(f"Same without dispersion correction: {theta_c_plain:.3f} degree")
print(f"Depth from electron density: {depth_density:.3f} nm")
print(f"Wave-equation depth at {second_wave:.2f} nm wavelength: {depth_wave:.3f} nm")
print(f"Close-packed plane spacing: {plane_spacing:.3f} nm")
print(f"Planes within intensity depth: {depth_0 / plane_spacing:.1f}")
print(f"Rough oxide: {oxide_nm:.1f} nm, {density_oxide:.1f} g/cm3")
print(f"Oxide effective electron density: {electrons_oxide:.0f} per nm3")
print(f"Oxide critical angle: {np.degrees(theta_c_oxide):.3f} degree")
print(f"Decay constants oxide, copper: {kappa_1:.4f}, {kappa_2:.4f} 1/nm")
print(f"Intensity at buried copper / outer surface: {at_copper:.3f}")
print(f"Share of probed intensity in copper under oxide: {100 * copper_share:.1f} %")
print(f"Rough surface grading width: {grading_nm:.1f} nm")
print(f"Graded/sharp intensity at z = 0, {small_deg:.2f} degree: {graded_ratio:.3f}")
print(f"Deep decay, graded surface: {deep_decay:.3f} nm; sharp: {sharp_decay:.3f} nm")
print(f"Beam height: {beam_height_mm:.2f} mm; footprint at "
      f"{small_deg:.2f} degree: {footprint:.1f} mm")
print(f"Exit loss from 1/e depth at {exit_deg:.0f} degree: {100 * exit_loss:.3f} %")
print("PASS")
```

It prints:

```
Wavelength: 0.154 nm
Critical angle: 0.40 degree = 0.006981 rad
delta from critical angle: 2.437e-05
Wavenumber k: 40.80 1/nm
Intensity depth, formula: 1.755 nm
Intensity depth, wave equation: 1.755 nm
Amplitude depth: 3.511 nm
Share of intensity deeper than 1/e depth: 36.7 %
Rough attenuation length along ray: 20 um
beta: 6.13e-07; beta/delta: 0.0251
Shortening by absorption, vanishing angle: 0.0079 %
Depth at 0.05 degree: formula 1.77 nm, wave equation 1.77 nm
Depth at 0.20 degree: formula 2.03 nm, wave equation 2.03 nm
Depth at 0.40 degree: formula 15.66 nm, wave equation 15.65 nm
Depth at 0.80 degree: formula 241.84 nm, wave equation 241.84 nm
Surface/incident intensity at 0.01 degree: 0.0025
Surface/incident intensity at 0.05 degree: 0.0625
Surface/incident intensity at 0.20 degree: 1.0000
Copper density: 8.96 g/cm3; molar mass 63.546 g/mol
Classical electron radius: 2.8179e-06 nm
Copper atoms: 84.91 per nm3
Rough dispersion correction: -2 electrons per atom
Effective electron density: 2293 per nm3
Critical angle from density: 0.400 degree
Same without dispersion correction: 0.415 degree
Depth from electron density: 1.755 nm
Wave-equation depth at 0.08 nm wavelength: 1.755 nm
Close-packed plane spacing: 0.209 nm
Planes within intensity depth: 8.4
Rough oxide: 2.0 nm, 6.0 g/cm3
Oxide effective electron density: 1566 per nm3
Oxide critical angle: 0.331 degree
Decay constants oxide, copper: 0.2355, 0.2848 1/nm
Intensity at buried copper / outer surface: 0.344
Share of probed intensity in copper under oxide: 32.7 %
Rough surface grading width: 1.0 nm
Graded/sharp intensity at z = 0, 0.05 degree: 0.909
Deep decay, graded surface: 1.769 nm; sharp: 1.769 nm
Beam height: 0.05 mm; footprint at 0.05 degree: 57.3 mm
Exit loss from 1/e depth at 20 degree: 0.026 %
PASS
```
